# Core pressure in a silicon sphere lithiating behind a sharp front: test program

```python
"""
Result under test: a silicon core of radius a inside a perfectly plastic
lithiated shell of outer radius b carries pressure p = 2*sigma_Y*ln(b/a).
R0: initial sphere radius; beta: product volume / silicon volume;
sigma_Y: uniaxial yield stress; G: shell shear modulus.
Lengths are in nm and stresses in GPa. Tension is positive; p is compressive.
Material inputs are rough typical values, not fitted data.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

R0, a, beta = 50.0, 30.0, 3.8
sigma_Y, young, poisson = 0.5, 40.0, 0.25
G = young / (2 * (1 + poisson))
K_shell = young / (3 * (1 - 2 * poisson))
c11, c12, c44 = 166.0, 64.0, 80.0
K_core = (c11 + 2 * c12) / 3
li_per_si = 3.75
interface_stress = 1.0   # N/m, equal to GPa nm
rate_exponent = 0.02
front_ripple = 0.10
fracture_energy = 5.0    # J/m2


def position(s, front):
    """Current radius of material converted when the front was at s."""
    return np.cbrt(front**3 + beta * (s**3 - front**3))


def pressure_formula(front):
    return 2 * sigma_Y * np.log(position(R0, front) / front)


b = position(R0, a)
p = pressure_formula(a)


def radial_stress(r):
    return -2 * sigma_Y * np.log(b / r)


def hoop_stress(r):
    return sigma_Y + radial_stress(r)


# Velocity from finite differences of the volume-conserving motion.
def radial_speed(r, da=1e-3):
    s = np.cbrt(a**3 + (r**3 - a**3) / beta)
    return (position(s, a - da) - position(s, a + da)) / (2 * da)


for r in (a, 45.0, b):
    assert abs(radial_speed(r) / ((beta - 1) * a**2 / r**2) - 1) < 1e-6


def velocity(x):
    r = np.linalg.norm(x)
    return radial_speed(r) * x / r


def gradient(field, x, h=1e-2):
    return np.stack([(field(x + h * e) - field(x - h * e)) / (2 * h)
                     for e in np.eye(3)], axis=-1)


# Flow rule and power balance from the full Cartesian strain rate.
normal = np.array([1.0, 2.0, 2.0]) / 3
tangent = np.array([2.0, 1.0, -2.0]) / 3
nodes, weights = np.polynomial.legendre.leggauss(40)
radii = 0.5 * (b - a) * nodes + 0.5 * (b + a)
dissipation = 0.0
for r, w in zip(radii, 0.5 * (b - a) * weights):
    grad_v = gradient(velocity, r * normal)
    D = 0.5 * (grad_v + grad_v.T)
    rate = np.sqrt(2 * np.sum(D * D) / 3)
    assert abs(np.trace(D)) < 1e-5 * rate
    deviator = 2 * sigma_Y * D / (3 * rate)
    difference = tangent @ deviator @ tangent - normal @ deviator @ normal
    assert abs(difference - sigma_Y) < 1e-5
    dissipation += w * sigma_Y * rate * r**2
p_power = dissipation / (a**2 * radial_speed(a))
assert abs(p_power / p - 1) < 1e-5


# Cartesian equilibrium of the derived stress field.
def stress_tensor(x):
    r = np.linalg.norm(x)
    nn = np.outer(x, x) / r**2
    return radial_stress(r) * nn + hoop_stress(r) * (np.eye(3) - nn)


for r in (35.0, 50.0, 70.0):
    grad_stress = gradient(stress_tensor, r * normal)
    divergence = np.einsum('ijj->i', grad_stress)
    assert np.linalg.norm(divergence) < 1e-6 * sigma_Y
assert abs(radial_stress(b)) < 1e-14

# A cubic core in arbitrary orientation stays hydrostatic.
C = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        C[i, i, j, j] = c11 if i == j else c12
        if i != j:
            C[i, j, i, j] = C[i, j, j, i] = c44
rotation = np.linalg.qr(np.random.default_rng(4).normal(size=(3, 3)))[0]
C_rot = np.einsum('ai,bj,ck,dl,ijkl->abcd', rotation, rotation,
                  rotation, rotation, C, optimize=True)
core_strain = -p / (3 * K_core) * np.eye(3)
core_stress = np.einsum('ijkl,kl->ij', C_rot, core_strain)
assert np.allclose(core_stress, -p * np.eye(3), atol=1e-10)

# The volume integral of mean stress must vanish for a free body.
shell_mean = quad(lambda r: (radial_stress(r) + 2 * hoop_stress(r))
                  * r**2 / 3, a, b)[0]
assert abs(shell_mean - p * a**3 / 3) < 1e-7 * p * a**3


def march(front_end, shear, layers):
    """Core pressure from layer histories without elastic volume change."""
    edges = np.linspace(R0, front_end, layers + 1)
    cubes = edges**3
    volumes = cubes[:-1] - cubes[1:]
    total = np.cumsum(volumes)
    before = np.concatenate(([0.0], total[:-1]))
    old_log = np.zeros(layers)
    q = np.zeros(layers)  # hoop minus radial stress
    first_q = None
    for k in range(layers):
        front3 = cubes[k + 1]
        outer3 = front3 + beta * (total[k] - before[:k + 1])
        inner3 = front3 + beta * (total[k] - total[:k + 1])
        new_log = np.log(0.5 * (outer3 + inner3)) / 3
        trial = q[:k] + 6 * shear * (new_log[:k] - old_log[:k])
        q[:k] = np.clip(trial, -sigma_Y, sigma_Y)
        reference_log = np.log(0.5 * (cubes[k] + cubes[k + 1])) / 3
        # Isotropic free swelling is removed from the total strain.
        reaction_difference = (3 * (new_log[k] - reference_log)
                               - np.log(beta))
        q[k] = np.clip(2 * shear * reaction_difference,
                       -sigma_Y, sigma_Y)
        if k == 0:
            first_q = q[k]
        old_log[:k + 1] = new_log
    core_pressure = np.sum(2 * q * np.log(outer3 / inner3) / 3)
    return core_pressure, first_q, q


p_coarse, _, _ = march(a, G, 2000)
p_fine, q_new, q_final = march(a, G, 4000)
p_history = 2 * p_fine - p_coarse
x_star = sigma_Y / (3 * G) * beta / (beta - 1)
reversal_loss = 2 * sigma_Y * x_star
assert abs(q_new + sigma_Y) < 1e-12
assert abs(q_final[0] - sigma_Y) < 1e-12
assert abs((p - p_history) / reversal_loss - 1) < 0.05
assert p_history < p

p_stiff, _, _ = march(a, 100 * G, 4000)
assert abs(p_stiff / p - 1) < 0.005

thin_front = R0 * (1 - 0.5 * x_star / beta)
p_thin, _, _ = march(thin_front, G, 400)
p_thin_formula = -0.5 * sigma_Y * x_star
assert p_thin < 0
assert abs(p_thin / p_thin_formula - 1) < 0.10

# Sizes of effects absent from the ideal result.
a_elastic = a * (1 - p / (3 * K_core))
b_elastic = np.cbrt(b**3 + a**3 * p * (1 / K_shell - 1 / K_core))
volume_shift = 2 * sigma_Y * np.log(b_elastic / a_elastic) - p
capillary = 2 * interface_stress * (1 / a + 1 / b)
p_rate = quad(lambda r: 2 * sigma_Y
              * (a / r)**(3 * rate_exponent) / r, a, b)[0]
ripple_up = -2 * sigma_Y * np.log(1 - front_ripple)
ripple_down = -2 * sigma_Y * np.log(1 + front_ripple)
crack_scale = sigma_Y**2 * b / young  # GPa nm equals J/m2

lattice = constants.value('lattice parameter of silicon') * 1e9
si_volume = lattice**3 / 8
work_li = (p * (beta - 1) * si_volume / li_per_si
           * 1e-18 / constants.e)
sign_radius = b * np.exp(-0.5)
assert a < sign_radius < b
assert abs(hoop_stress(sign_radius)) < 1e-12


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (material values rough)")
show("initial radius R0", R0, "nm")
show("front radius a", a, "nm")
show("volume ratio beta", beta, "(dimensionless)")
show("yield stress", sigma_Y, "GPa")
show("shell Young modulus", young, "GPa")
show("shell Poisson ratio", poisson, "(dimensionless)")
show("shell shear modulus", G, "GPa")
show("shell bulk modulus", K_shell, "GPa")
show("core bulk modulus", K_core, "GPa")
show("Li per Si", li_per_si, "(dimensionless)")
print("MAIN RESULT (ideal plastic shell)")
show("outer radius b", b, "nm")
show("ln(b/a)", np.log(b / a), "(dimensionless)")
show("core pressure, formula", p, "GPa")
show("core pressure, power balance", p_power, "GPa")
show("outward speed at a / front speed", radial_speed(a), "(dimensionless)")
show("outward speed at b / front speed", radial_speed(b), "(dimensionless)")
show("hoop stress at front", hoop_stress(a), "GPa")
show("hoop stress at surface", hoop_stress(b), "GPa")
show("radius of zero hoop stress", sign_radius, "nm")
for front in (45.0, 40.0, 20.0, 10.0):
    print(f"front {front:.0f} nm: b = {position(R0, front):.2f} nm, "
          f"p = {pressure_formula(front):.3f} GPa")
show("silicon volume per atom", si_volume, "nm^3")
show("work to push shell, per Li", work_li, "eV")
print("ELASTIC-PLASTIC HISTORY (elastic volume change neglected)")
show("new-layer hoop minus radial stress", q_new, "GPa")
show("oldest-layer hoop minus radial stress", q_final[0], "GPa")
show("pressure, 2000 layers", p_coarse, "GPa", 5)
show("pressure, 4000 layers", p_fine, "GPa", 5)
show("mesh shift", 1000 * (p_fine - p_coarse), "MPa", 3)
show("pressure, extrapolated", p_history, "GPa", 5)
show("pressure, shear modulus x100, not extrapolated", p_stiff, "GPa", 5)
show("relative reversal thickness x*", x_star, "(dimensionless)")
show("reversal layer thickness", a * x_star, "nm", 3)
show("reversal loss, marched", 1000 * (p - p_history), "MPa", 3)
show("reversal loss, first order", 1000 * reversal_loss, "MPa", 3)
show("thin-shell test front radius", thin_front, "nm", 5)
show("thin-shell core pressure", 1000 * p_thin, "MPa", 3)
print("OTHER NEGLECTED EFFECTS (rough estimates)")
show("shift from elastic change of radii alone", 1000 * volume_shift, "MPa", 3)
show("interface and surface stress, each", interface_stress, "N/m")
show("their added core pressure", 1000 * capillary, "MPa", 3)
show("assumed rate exponent", rate_exponent, "(dimensionless)")
show("rate-sensitivity shift", 1000 * (p_rate - p), "MPa", 3)
show("assumed front radius variation", 100 * front_ripple, "percent")
show("local shift, smaller radius", 1000 * ripple_up, "MPa", 3)
show("local shift, larger radius", 1000 * ripple_down, "MPa", 3)
show("crack energy-release scale", crack_scale, "J/m^2", 3)
show("rough fracture energy", fracture_energy, "J/m^2")
print("tests ok")
```

Running it gives:

```
INPUTS (material values rough)
initial radius R0: 50 nm
front radius a: 30 nm
volume ratio beta: 3.8 (dimensionless)
yield stress: 0.5 GPa
shell Young modulus: 40 GPa
shell Poisson ratio: 0.25 (dimensionless)
shell shear modulus: 16 GPa
shell bulk modulus: 26.67 GPa
core bulk modulus: 98 GPa
Li per Si: 3.75 (dimensionless)
MAIN RESULT (ideal plastic shell)
outer radius b: 73.64 nm
ln(b/a): 0.898 (dimensionless)
core pressure, formula: 0.898 GPa
core pressure, power balance: 0.898 GPa
outward speed at a / front speed: 2.8 (dimensionless)
outward speed at b / front speed: 0.4647 (dimensionless)
hoop stress at front: -0.398 GPa
hoop stress at surface: 0.5 GPa
radius of zero hoop stress: 44.67 nm
front 45 nm: b = 60.35 nm, p = 0.294 GPa
front 40 nm: b = 66.63 nm, p = 0.510 GPa
front 20 nm: b = 76.78 nm, p = 1.345 GPa
front 10 nm: b = 77.87 nm, p = 2.052 GPa
silicon volume per atom: 0.02002 nm^3
work to push shell, per Li: 0.0838 eV
ELASTIC-PLASTIC HISTORY (elastic volume change neglected)
new-layer hoop minus radial stress: -0.5 GPa
oldest-layer hoop minus radial stress: 0.5 GPa
pressure, 2000 layers: 0.88255 GPa
pressure, 4000 layers: 0.88321 GPa
mesh shift: 0.659 MPa
pressure, extrapolated: 0.88387 GPa
pressure, shear modulus x100, not extrapolated: 0.89678 GPa
relative reversal thickness x*: 0.01414 (dimensionless)
reversal layer thickness: 0.424 nm
reversal loss, marched: 14.2 MPa
reversal loss, first order: 14.1 MPa
thin-shell test front radius: 49.907 nm
thin-shell core pressure: -3.55 MPa
OTHER NEGLECTED EFFECTS (rough estimates)
shift from elastic change of radii alone: 3.61 MPa
interface and surface stress, each: 1 N/m
their added core pressure: 93.8 MPa
assumed rate exponent: 0.02 (dimensionless)
rate-sensitivity shift: -23.8 MPa
assumed front radius variation: 10 percent
local shift, smaller radius: 105 MPa
local shift, larger radius: -95.3 MPa
crack energy-release scale: 0.46 J/m^2
rough fracture energy: 5 J/m^2
tests ok
```
